# Merz's Law and the Gain in Switching Speed on Doubling the Field: verification in Python

```python
"""
Result under test: Merz's law t(E) = t0*exp(Ea/E) with fixed t0 gives
    t(E1)/t(E2) = exp(Ea*(1/E1 - 1/E2)),
which is exp(5) for Ea = 10, E1 = 1, E2 = 2 (all in MV/cm).
Independent road: a reversed disc of radius r and height h has energy
    W(r) = 2*pi*r*h*sigma - 2*Ps*E*pi*r^2*h.
Its barrier is found numerically, and the mean time to cross it is found
by quadrature for diffusion of r with a constant diffusion coefficient.
E: field, Ea: activation field, t0: prefactor, sigma: wall energy per area,
Ps: spontaneous polarization, T: temperature. Radii are in nm.
"""
import numpy as np
from scipy.constants import k as k_B, e as charge
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.optimize import minimize_scalar

MV_PER_CM = 1.0e8   # V/m
NM = 1.0e-9         # m

activation_field = 10.0   # MV/cm
field_low, field_high = 1.0, 2.0
prefactor = 1.0e-10       # s
polarization = 0.2        # C/m^2
height = 0.5 * NM
temperature = 300.0       # K

# Wall energy for which the disc model has the chosen activation field
wall_energy = np.sqrt(2 * polarization * k_B * temperature
                      * activation_field * MV_PER_CM / (np.pi * height))


def merz_time(field, ea=activation_field):
    return prefactor * np.exp(ea / field)


def nucleus_energy(radius_nm, field):
    r = radius_nm * NM
    wall = 2 * np.pi * r * height * wall_energy
    gain = 2 * polarization * field * MV_PER_CM * np.pi * r**2 * height
    return wall - gain


def numerical_barrier(field):
    """Critical radius (nm) and barrier (J) by direct maximization."""
    found = minimize_scalar(
        lambda r: -nucleus_energy(r, field) / (k_B * temperature),
        bounds=(0.0, 5.0), method="bounded", options={"xatol": 1e-10})
    return found.x, nucleus_energy(found.x, field)


def log_passage_time(field, temp):
    """Log of (mean first-passage time * diffusion coefficient / nm^2)."""
    r_critical, _ = numerical_barrier(field)
    r = np.linspace(0.0, 2 * r_critical, 200001)
    w = nucleus_energy(r, field) / (k_B * temp)
    top = w.max()
    inner = cumulative_trapezoid(np.exp(-w), r, initial=0.0)
    return top + np.log(trapezoid(np.exp(w - top) * inner, r))


# Speed-up factor from the derived formula
log_factor = activation_field * (1 / field_low - 1 / field_high)
factor = np.exp(log_factor)

# The numerically found barrier must follow Ea/E at every field
for field in (0.7, 1.0, 1.5, 2.0, 4.0):
    _, barrier = numerical_barrier(field)
    assert abs(barrier / (k_B * temperature)
               - activation_field / field) < 1e-6

r_low, barrier_low = numerical_barrier(field_low)
r_high, barrier_high = numerical_barrier(field_high)
barrier_factor = np.exp((barrier_low - barrier_high) / (k_B * temperature))
assert abs(barrier_factor / factor - 1) < 1e-6
assert abs(merz_time(field_low) / merz_time(field_high) / factor - 1) < 1e-12

# Critical radius formula against the numerical maximum
for field, radius in ((field_low, r_low), (field_high, r_high)):
    formula = wall_energy / (2 * polarization * field * MV_PER_CM) / NM
    assert abs(radius / formula - 1) < 1e-5

# Local power d ln t / d ln E from finite differences of the barrier
step = 1e-3
for field in (field_low, field_high):
    up = numerical_barrier(field * np.exp(step))[1]
    down = numerical_barrier(field * np.exp(-step))[1]
    slope = (up - down) / (2 * step * k_B * temperature)
    assert abs(slope + activation_field / field) < 1e-3

# High-barrier limit: passage-time ratio tends to sqrt(2) * Merz ratio
deviations = []
for cooling in (8, 16):
    temp = temperature / cooling
    log_ratio = (log_passage_time(field_low, temp)
                 - log_passage_time(field_high, temp))
    expected = cooling * log_factor + 0.5 * np.log(field_high / field_low)
    deviations.append(abs(np.exp(log_ratio - expected) - 1))
assert deviations[0] < 0.01
assert 1.8 < deviations[0] / deviations[1] < 2.3

# Finite barrier at the working temperature
passage_factor = np.exp(log_passage_time(field_low, temperature)
                        - log_passage_time(field_high, temperature))
assert factor < passage_factor < np.sqrt(2) * factor

t_low, t_high = merz_time(field_low), merz_time(field_high)
mean_power = log_factor / np.log(field_high / field_low)
tangent_factor = np.exp(activation_field / field_low**2
                        * (field_high - field_low))
next_factor = merz_time(field_high) / merz_time(2 * field_high)
ea_minus, ea_plus = 0.9 * activation_field, 1.1 * activation_field
factor_minus = merz_time(field_low, ea_minus) / merz_time(field_high, ea_minus)
factor_plus = merz_time(field_low, ea_plus) / merz_time(field_high, ea_plus)

print(f"Activation field: {activation_field:.1f} MV/cm")
print(f"Lower field: {field_low:.1f} MV/cm")
print(f"Higher field: {field_high:.1f} MV/cm")
print(f"Prefactor t0: {prefactor * 1e9:.1f} ns")
print(f"Exponent Ea/E at lower field: {activation_field / field_low:.2f}")
print(f"Exponent Ea/E at higher field: {activation_field / field_high:.2f}")
print(f"Natural log of speed-up factor: {log_factor:.2f}")
print(f"Speed-up factor, fixed prefactor: {factor:.2f}")
print(f"Speed-up in decades: {np.log10(factor):.3f}")
print(f"Decrease of switching time: {100 * (1 - 1 / factor):.2f} %")
print(f"Remaining fraction of time: {100 / factor:.3f} %")
print(f"Switching time at lower field: {t_low * 1e9:.1f} ns")
print(f"Switching time at higher field: {t_high * 1e9:.2f} ns")
print(f"Absolute decrease: {(t_low - t_high) * 1e9:.1f} ns")
print(f"Local power at lower field: {activation_field / field_low:.1f}")
print(f"Local power at higher field: {activation_field / field_high:.1f}")
print(f"Mean power over the doubling: {mean_power:.2f}")
print(f"Faulty factor from initial slope: {tangent_factor:.0f}")
print(f"Factor for next doubling, 2 to 4 MV/cm: {next_factor:.2f}")
print(f"Factor for Ea = {ea_minus:.1f} MV/cm: {factor_minus:.1f}")
print(f"Factor for Ea = {ea_plus:.1f} MV/cm: {factor_plus:.1f}")
print(f"Model polarization: {polarization:.2f} C/m^2")
print(f"Model nucleus height: {height / NM:.2f} nm")
print(f"Model temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {k_B * temperature / charge * 1e3:.2f} meV")
print(f"Model wall energy: {wall_energy * 1e3:.2f} mJ/m^2")
print(f"Critical radius at lower field: {r_low:.3f} nm")
print(f"Critical radius at higher field: {r_high:.3f} nm")
print(f"Barrier at lower field: {barrier_low / charge:.4f} eV")
print(f"Barrier at higher field: {barrier_high / charge:.4f} eV")
print(f"Factor from numerical barriers: {barrier_factor:.2f}")
print(f"First-passage factor at 300 K: {passage_factor:.1f}")
print(f"High-barrier estimate sqrt(2)*factor: {np.sqrt(2) * factor:.1f}")
print(f"Deviation from limit, barrier 80 kT: {100 * deviations[0]:.3f} %")
print(f"Deviation from limit, barrier 160 kT: {100 * deviations[1]:.3f} %")
print("all assertions hold")
```

Printed output:

```
Activation field: 10.0 MV/cm
Lower field: 1.0 MV/cm
Higher field: 2.0 MV/cm
Prefactor t0: 0.1 ns
Exponent Ea/E at lower field: 10.00
Exponent Ea/E at higher field: 5.00
Natural log of speed-up factor: 5.00
Speed-up factor, fixed prefactor: 148.41
Speed-up in decades: 2.171
Decrease of switching time: 99.33 %
Remaining fraction of time: 0.674 %
Switching time at lower field: 2202.6 ns
Switching time at higher field: 14.84 ns
Absolute decrease: 2187.8 ns
Local power at lower field: 10.0
Local power at higher field: 5.0
Mean power over the doubling: 7.21
Faulty factor from initial slope: 22026
Factor for next doubling, 2 to 4 MV/cm: 12.18
Factor for Ea = 9.0 MV/cm: 90.0
Factor for Ea = 11.0 MV/cm: 244.7
Model polarization: 0.20 C/m^2
Model nucleus height: 0.50 nm
Model temperature: 300 K
Thermal energy kT: 25.85 meV
Model wall energy: 32.48 mJ/m^2
Critical radius at lower field: 0.812 nm
Critical radius at higher field: 0.406 nm
Barrier at lower field: 0.2585 eV
Barrier at higher field: 0.1293 eV
Factor from numerical barriers: 148.41
First-passage factor at 300 K: 192.7
High-barrier estimate sqrt(2)*factor: 209.9
Deviation from limit, barrier 80 kT: 0.654 %
Deviation from limit, barrier 160 kT: 0.320 %
all assertions hold
```
